Optical share of heat conduction in a classical diatomic chain

**Problem**

Atoms of mass m₁ and m₂, with m₁ ≥ m₂, alternate along an infinite line. Neighbours are a/2 apart, so the cell length is a, and all are joined by equal springs K. The atoms move along the line. Every vibrational mode has the classical heat capacity k_B and the same lifetime τ. Write

M = m₁ + m₂,  μ = m₁m₂/M,  ε = (m₁ − m₂)/M.

(a) Find the two branches and their squared group velocities.

(b) Find the total conductivity κ of one chain from the Boltzmann equation.

(c) Show that the optical branch's share f of κ tends to 1/2 − 1/π, about 18 percent, as the masses become equal at fixed τ. How fast is the limit reached?

(d) Evaluate κ and f for masses of 30 and 27 u, K = 40 N/m, a = 0.5 nm and τ = 5 ps. Which assumption matters most?

**Hints**

1. In a steady temperature gradient, each mode's energy departs from k_BT by an amount proportional to its velocity.
2. Do not integrate the two squared velocities separately. Their sum and difference are simpler.
3. The integral for the total yields to t = tan θ, with θ = qa/2.
4. The integral left in the share need not be evaluated. Bound it from both sides.

**Solution**

*Conductivity of a branch.* Let e be the mean energy of a mode with velocity v. The steady Boltzmann equation with lifetime τ is

v k_B dT/dx = −(e − k_BT)/τ, so e = k_BT − τ v k_B dT/dx.

The heat current is the sum of v e over modes, divided by the chain length. The k_BT part cancels between q and −q. The rest is −κ dT/dx, and branch s contributes

κ_s = k_Bτ ∫ v_s² dq/(2π), −π/a < q < π/a.

Since v² is even in q and dq = 2dθ/a,

κ_s = (2k_Bτ/(πa)) ∫₀^{π/2} v_s² dθ.  (1)

This is the conductivity of a line, in W m/K.

*(a) Branches.* The displacements obey m_n ü_n = K(u_{n+1} + u_{n−1} − 2u_n). A wave with amplitudes U₁ and U₂ on the two kinds of atom, and phase qx − ωt, gives

(2K − m₁ω²)U₁ = 2K cosθ U₂,
(2K − m₂ω²)U₂ = 2K cosθ U₁.

Multiplying the two equations and cancelling U₁U₂ leaves

m₁m₂ω⁴ − 2KMω² + 4K² sin²θ = 0.

Because 4m₁m₂/M² = 1 − ε², the roots are

ω±² = (K/μ)(1 ± R),
R² = 1 − (1 − ε²)sin²θ = cos²θ + ε² sin²θ.  (2)

The plus sign is the optical branch. Differentiating R² with respect to q, with dθ/dq = a/2, gives

dR/dq = −(1 − ε²) a sinθ cosθ/(2R).

From 2ωv = ±(K/μ) dR/dq, squaring and dividing by 4ω² gives

v±² = (K/μ)(1 − ε²)² a² sin²θ cos²θ / [16R²(1 ± R)].

Now 1 − R² = (1 − ε²)sin²θ, so

1/(1 − R) + 1/(1 + R) = 2/[(1 − ε²)sin²θ],
1/(1 − R) − 1/(1 + R) = 2R/[(1 − ε²)sin²θ].

With (1 − ε²)/μ = 4/M, the sum and difference become

v₋² + v₊² = K a² cos²θ/(2M R²),
v₋² − v₊² = K a² cos²θ/(2M R).  (3)

*(b) Total.* Put t = tanθ for 0 < ε < 1:

∫₀^{π/2} cos²θ/R² dθ = ∫₀^∞ dt/[(1 + t²)(1 + ε²t²)]
= [1/(1 − ε²)] ∫₀^∞ [1/(1 + t²) − ε²/(1 + ε²t²)] dt
= [1/(1 − ε²)] (π/2)(1 − ε) = π/[2(1 + ε)].

Equations (1) and (3) then give

κ = k_Bτ K a/[2M(1 + ε)] = k_Bτ K a/(4m₁),  (4)

since M(1 + ε) = 2m₁. In this model, at fixed K, a and τ, the total depends on the heavier mass and not on the lighter one. The lighter mass affects the division between the branches.

*(c) Share.* Half the difference between total and difference is the optical part. Dividing by the total,

f = 1/2 − (1 + ε) I/π, I = ∫₀^{π/2} cos²θ/R dθ.  (5)

Since R ≥ cosθ, I ≤ ∫cosθ dθ = 1. For a lower bound, R ≤ cosθ + ε sinθ, so ∫R dθ ≤ 1 + ε. The Cauchy–Schwarz inequality, applied to cosθ/√R and √R, gives

1 = (∫cosθ dθ)² ≤ I ∫R dθ ≤ I(1 + ε).

Hence 1/(1 + ε) ≤ I ≤ 1, and (5) yields

1/2 − (1 + ε)/π ≤ f ≤ 1/2 − 1/π.  (6)

The bounds meet as ε → 0, which proves the limit.

For the rate, use R − cosθ = ε² sin²θ/(R + cosθ):

1 − I = ∫ cosθ (R − cosθ)/R dθ = ε² ∫ cosθ sin²θ/[R(R + cosθ)] dθ ≤ (ε²/2) ∫ dθ/R.

The last step uses cosθ ≤ R. Let φ = π/2 − θ. Then R ≥ ε, and also R ≥ sinφ ≥ 2φ/π. Using the first bound for φ < πε/2 and the second beyond it,

∫dθ/R ≤ π/2 + (π/2) ln(1/ε).

Thus 1 − I is of order ε² ln(1/ε), and

f = 1/2 − 1/π − ε/π + O(ε² ln(1/ε)).

Within the Boltzmann model the approach is linear, from below; Variation 2 states when this rate applies. The numerical output shows this: f is 0.1537 at ε = 0.1, 0.1786 at ε = 0.01, and 0.1814 at ε = 0.001. In the opposite limit ε → 1, R → 1 and I → π/4, so f → 0.

*Equal masses directly.* For m₁ = m₂ = m, R = cosθ and μ = m/2. Equation (2) gives ω₋ = 2√(K/m) sin(θ/2) and ω₊ = 2√(K/m) cos(θ/2). The squared velocities are (Ka²/4m) times cos²(θ/2) and sin²(θ/2), whose integrals are π/4 + 1/2 and π/4 − 1/2. The optical share is

(π/4 − 1/2)/(π/2) = 1/2 − 1/π.

There is no physical optical branch here. The chain has one atom per true cell of length a/2 and one acoustic branch. Keeping the cell length a folds the outer half of that branch back and calls it optical. Its share is below one half because its waves are slower than those of the inner half. With the one-atom cell the optical share would be zero, so the limit belongs to the two-atom labelling.

*(d) Numbers.* Here ε = 3/57 = 0.0526. Equation (4) gives

κ = (1.381×10⁻²³ J/K)(5×10⁻¹² s)(40 N/m)(0.5×10⁻⁹ m)/(4 × 30 × 1.661×10⁻²⁷ kg)
= 6.93×10⁻¹⁸ W m/K.

Parallel, uncoupled chains, each occupying 0.25 nm², would conduct 27.7 W/(m K). With I = 0.9961,

f = 0.5 − 1.0526 × 0.9961/π = 0.166.

The optical part is 1.15×10⁻¹⁸ W m/K and the acoustic part 5.78×10⁻¹⁸ W m/K.

These are round parameters. The top frequency, 9.3 THz, and a conductivity of tens of W/(m K) are of the size found in a number of semiconductors near room temperature. The model has no transverse modes and no coupling between chains, so that agreement in size is not a prediction. At 300 K the top mode has ħω/(k_BT) = 1.48. Replacing k_B by the quantum heat capacity lowers κ by 4 percent and f from 16.6 to 15.2 percent. For this chain the constant lifetime matters far more. In real crystals long acoustic waves generally live much longer than optical ones, and the first variation shows how strongly the share in a chain responds to such a difference.

**Variation 1: a lifetime that falls with frequency**

*Replace τ by τ(ω_m/ω)², where ω_m is the frequency at the middle of the gap. What happens to f?*

At small q the acoustic branch has ω = c|q| and v = c, with c the sound velocity. Its integrand v²τ(ω_m/ω)² grows as 1/q², so the acoustic conductivity of an infinite chain diverges. The optical frequencies stay above the gap and their contribution is finite. Hence f = 0.

For a chain of finite length L, estimate scattering at the ends by adding a rate 2|v|/L:

1/τ_eff = ω²/(ω_m²τ) + 2|v|/L.

For large L the long waves dominate. With α = c²/(ω_m²τ) and β = 2c/L,

∫₀^∞ c² dq/(αq² + β) = πc²/(2√(αβ)) ∝ √L.

The optical part tends to a constant, so f falls as 1/√L. For the parameters of part (d), f is 2.6 percent at L = 1 μm and 0.7 percent at 10 μm, against 16.6 percent for constant τ. The fall by a factor of 3.5 is near the large-L value √10 = 3.2.

The divergence should not be carried over to a bulk crystal. In three dimensions the number of modes contributes a factor q² dq, which cancels the 1/q². For this ω⁻² lifetime the fall of f to zero therefore does not occur in three dimensions. In two dimensions the integral still diverges logarithmically, and a lifetime falling as ω⁻⁴ with only boundary scattering added diverges even in three, as L^{1/4}. In a bulk crystal f still depends on how the lifetimes of the branches compare, but the size of that effect is not worked out here.

**Variation 2: a gap narrower than the linewidth**

*As ε → 0 at fixed τ, the gap becomes smaller than 1/τ, and the branches can no longer be treated as independent. Does this spoil the limit?*

Take a long ring of length L and let its harmonic heat-current correlation be damped by exp(−t/τ). The Green–Kubo formula is

κ = [1/(L k_BT²)] ∫₀^∞ e^{−t/τ} ⟨J(t)J(0)⟩ dt.

The current is the distance a/2 times the force on the next atom times the mean velocity of the pair. After summation round the ring,

J = (aK/4) Σ_n (u_n u̇_{n+1} − u_{n+1} u̇_n) = Σ_ij A_ij Q_i P_j, A_ji = −A_ij,

where Q_i and P_i are normal coordinates and momenta. Thermal averages are ⟨Q_i²⟩ = k_BT/ω_i² and ⟨P_i²⟩ = k_BT. Gaussian pairing and the free oscillation of each mode give

⟨J(t)J(0)⟩ = (k_BT)² Σ_ij A_ij² [cos ω_it cos ω_jt/ω_i² + sin ω_it sin ω_jt/(ω_iω_j)].

Symmetrize in i and j, write the products as cosines of the difference and sum frequencies, and integrate. Each pair then has the weight

W_ij = (A_ij²/4){(1/ω_i + 1/ω_j)² τ/[1 + (ω_i − ω_j)²τ²] + (1/ω_i − 1/ω_j)² τ/[1 + (ω_i + ω_j)²τ²]},

with κ = (k_B/L) Σ W_ij. In travelling waves the phase advances by θ per atom, so the current couples the two kinds of atom through (aK/4)(e^{iθ} − e^{−iθ})/√(m₁m₂) = (i/2)(Ka/√(m₁m₂)) sinθ. This is i/2 times the off-diagonal element of D′, the q-derivative of the dynamical matrix; the diagonal elements of D′ are zero. Hence A² becomes |D′|²/4, with D′ taken between the two modes. Within a branch D′ = 2ωv, so W = v²τ, the Boltzmann result.

Between the branches, write the normalized eigenvectors of the 2×2 dynamical matrix as (cosχ, sinχ) and (−sinχ, cosχ). The element of D′ between them is (Ka/√(m₁m₂)) sinθ cos2χ. Here |cos2χ| is half the difference of the diagonal elements, Kε/μ, divided by half the difference of the eigenvalues, KR/μ. So |cos2χ| = ε/R and |D′|² = K²a² sin²θ ε²/(m₁m₂R²). From (2), ω₊²ω₋² = 4K² sin²θ/(m₁m₂) and ω₊² + ω₋² = 2K/μ. Dropping the frequency terms in both denominators can only raise W, so

W ≤ |D′|² · 2(ω₊² + ω₋²)τ/(16ω₊²ω₋²) = K a² ε² τ/(16μR²).

Count both orders of the pair, integrate as in (1) with ∫₀^{π/2} dθ/R² = π/(2ε), and divide by (4):

κ_interband/κ ≤ ε(1 + ε)M/(4μ) = ε/(1 − ε).

The interband part vanishes with ε, so the limit stands. The rate found in (c) does not carry over. Once the gap is well below 1/τ the ratio approaches ε, the same order as the correction −ε/π. At fixed mean mass it then cancels the linear fall of the total in (4), and the linear term of f depends on how the interband part is assigned. The rate in (c), and the independence of κ from the lighter mass, are Boltzmann results for branches resolved on the scale 1/τ. In units where K and the mean mass are 1, with τ = 40, the computed ratio is 0.0051 at ε = 0.01 and 0.00094 at ε = 0.001. In part (d) the angular-frequency gap times τ is 10.8, so the branches are well resolved, and the interband part is 0.02 percent of κ.

Calculated quantities

```
limit 1/2 - 1/pi = 0.181690 = 18.17 percent
share at equal masses, by diagonalization = 0.181690
eps, lower bound, computed share:
  0.500  0.022535  0.072238
  0.200  0.118028  0.130021
  0.100  0.149859  0.153736
  0.050  0.165775  0.166982
  0.010  0.178507  0.178579
  0.001  0.181372  0.181373
EXAMPLE (model parameters)
masses = 30 and 27 u
spring constant = 40 N/m
cell length = 0.50 nm
lifetime = 5.0 ps
temperature = 300 K
area per chain = 0.25 nm^2
mass contrast eps = 0.05263
integral I of cos^2/R = 0.996067
sound velocity = 7.268 km/s
sound mean free path = 36.3 nm
top of optical branch = 9.267 THz
bottom of optical branch = 6.723 THz
top of acoustic branch = 6.378 THz
gap = 0.345 THz
gap (angular) times lifetime = 10.84
kappa acoustic = 5.7768e-18 W m/K
kappa optical = 1.1519e-18 W m/K
kappa total, by quadrature = 6.9287e-18 W m/K
kappa total, from formula = 6.9287e-18 W m/K
kappa total / area = 27.71 W/(m K)
optical share = 16.63 percent
lower bound on share = 16.49 percent
NEGLECTED EFFECTS, same example
hbar w_top / (k_B T) = 1.482
quantum / classical kappa = 0.9589
share, quantum heat capacity = 15.25 percent
interband / Boltzmann kappa = 0.0235 percent
share, lifetime ~ w^-2, 1 um = 2.56 percent
share, lifetime ~ w^-2, 10 um = 0.73 percent
interband ratio, reduced units, eps 0.01 = 5.128e-03
interband ratio, reduced units, eps 0.001 = 9.445e-04
```
